Comment: Static permittivity does not by itself rank remote-phonon scattering

**The argument under comment**

The argument concerns electrons in a semiconductor channel next to a polar gate insulator. It runs as follows. The electrons are scattered by electric fields from the vibrating lattice of the insulator. A large static permittivity ε0 shows that this lattice polarizes easily. Therefore the insulator with the largest ε0 scatters the channel electrons most, and insulators with equal ε0 scatter them equally.

The statement about the electric fields is sound, but the rest does not follow. The static permittivity contains an electronic part that follows the channel electron at once and exchanges no phonon with it, so a large ε0 need not mean that the lattice polarizes easily. Nor does ε0 give the energy of the quantum that is exchanged. To see what replaces ε0, one has to calculate the field that comes back from the insulator.

**The field returned by the insulator**

I use Hartree atomic units, and T stands for the thermal energy kT. The insulator fills z < 0. The semiconductor fills z > 0 and has a constant permittivity εs. The electrons form a sheet of zero thickness at distance z from the interface. The insulator has one undamped transverse vibration of energy ωT:

ε(ω) = ε∞ + (ε0 − ε∞) ωT²/(ωT² − ω²).

Here ε∞ is the permittivity well above the vibration but below electronic transitions. Retardation and screening by the channel electrons are neglected.

Take a source electron at height z₀ and one in-plane wave vector q. The interaction energy with a second electron at height z is

(2π/εs q)[exp(−q|z − z₀|) + r exp(−q(z + z₀))] in the semiconductor,
(2π/εs q) t exp(qz − qz₀) in the insulator.

Continuity of the potential at z = 0 gives 1 + r = t. Just above the interface the direct term grows with z and the reflected term falls, so continuity of the normal displacement gives εs(1 − r) = εt. Eliminating t,

r = (εs − ε)/(εs + ε).

For two electrons in the same sheet, z₀ = z, and the reflected part is

W(q,ω) = (2π/q) exp(−2qz) [2/(εs + ε(ω)) − 1/εs],

because (εs − ε)/[εs(εs + ε)] = 2/(εs + ε) − 1/εs.

Now write a = ε∞ + εs and b = ε0 + εs. Inserting ε(ω) gives

εs + ε(ω) = [a(ωT² − ω²) + (b − a)ωT²]/(ωT² − ω²) = a(ωS² − ω²)/(ωT² − ω²),

ωS² = ωT² b/a = ωT² (ε0 + εs)/(ε∞ + εs).

The energy ωS belongs to the interface phonon. It is the only pole of W, so in this model no other vibration of the insulator reaches the electron sheet. Inverting the expression and separating the part that does not depend on frequency,

1/(εs + ε(ω)) = (1/a)[1 − (ωS² − ωT²)/(ωS² − ω²)].

Since ωT² = ωS² a/b, the coefficient (ωS² − ωT²)/a equals ωS²(1/a − 1/b). Define the contrast

Λ = 1/(ε∞ + εs) − 1/(ε0 + εs).

The part of W carried by the phonon is then

W_ph = −(4π/q) exp(−2qz) Λ ωS²/(ωS² − ω²).

The separated constant 1/a contains no lattice response. It belongs to the instantaneous interaction between channel electrons and leads to no emission or absorption of phonons.

**The coupling constant**

Let the electron–phonon energy be the sum over q of M_q exp(iq·r) X_q, with X_q = b_q + b†_−q. The equation of motion of a mode driven by a source electron at r′ is

d²X_q/dt² = −ωS² X_q − 2ωS M_q exp(−iq·r′),

with M_q real. At frequency ω the displacement is therefore 2ωS M_q exp(−iq·r′)/(ω² − ωS²). A second electron feels M_q times this displacement. For interface area A, the exchanged interaction is

W_ph = A|M_q|² · 2ωS/(ω² − ωS²).

Equating the two expressions for W_ph, with ω² − ωS² = −(ωS² − ω²), gives

A|M_q|² = (2π/q) ωS Λ exp(−2qz).

This already shows that ε0 alone does not fix the coupling. Written over a common denominator,

Λ = (ε0 − ε∞)/[(ε∞ + εs)(ε0 + εs)].

If ε0 = ε∞, the coupling vanishes however large both are. If ε0 grows without limit at fixed ε∞, Λ only approaches 1/(ε∞ + εs). The difference ε0 − ε∞ is not sufficient either, since the same difference counts for less when both permittivities are large.

**From coupling to scattering**

The coupling is proportional to ωS at fixed Λ, which might suggest that hard phonons scatter more. That would be a second error, because the thermal electron must find a phonon to absorb or have enough energy to emit one.

Consider nondegenerate electrons of mass m in one parabolic, isotropic band, with phonons in equilibrium. Let f0(k) be the Maxwell distribution, normalized to one electron, and give the electrons a small mean momentum k_d:

f(k) = f0(k)[1 + k·k_d/(mT)].

The mean momentum is indeed k_d, since each component of k has variance mT. If P(k→k′) is the golden-rule rate, the mean momentum changes at the rate

Σ f0(k) P(k→k′) (k·k_d/mT)(k′ − k),

summed over k and k′; the term without k_d vanishes by isotropy. In equilibrium, detailed balance makes J = f0(k)P(k→k′) symmetric in k and k′. Averaging the sum with its copy in which k and k′ are exchanged gives

−(1/2mT) Σ J [(k′ − k)·k_d](k′ − k).

In two dimensions, isotropy replaces the product of the two vectors by q²k_d/2, where q = |k′ − k|. The momentum-loss rate is therefore

ν = (1/4mT) Σ_q q² R(q),

where R(q) is the equilibrium rate per electron of transitions with momentum transfer q. Every emission is the reverse of an absorption, so emission doubles the absorption term. With N = 1/(exp(ωS/T) − 1), absorption contributes 2π|M_q|² N S(q), where S(q) is the thermal average of the energy delta function:

S(q) = ⟨δ(qk∥/m + q²/2m − ωS)⟩
= (1/q)√(m/2πT) exp[−m(ωS − q²/2m)²/(2Tq²)].

The component k∥ along q is Gaussian with variance mT, which fixes the prefactor. Replacing the sum over q by A∫q dq/(2π),

ν = (πωSΛN/mT) √(m/2πT) ∫₀^∞ q exp(−2qz) exp[−m(ωS − q²/2m)²/(2Tq²)] dq.

The last exponent expands to −mωS²/(2Tq²) + ωS/(2T) − q²/(8mT). Set

q = √(8mT) x, y = ωS/(2T), s = z√(8mT).

The three terms become −y²/(4x²) + y − x². Also N exp(y) = 1/(2 sinh y) and q dq = 8mT x dx. The prefactor is then 8πTΛ√(m/2πT) y/sinh y, which equals 2Λ√(8πmT) y/sinh y. Hence

ν = Λ √(8πmT) Φ(y,s),

Φ(y,s) = (y/sinh y) · 2∫₀^∞ x exp[−2sx − x² − y²/(4x²)] dx.

This replaces the proposed ranking by ε0. The permittivities enter through Λ and, with ωT, through ωS. For positive y, both y/sinh y and the integrand fall as y grows. At fixed Λ, T, m and z, a softer interface phonon therefore always gives a larger ν, although its |M_q|² is smaller. This holds for the drifted Maxwellian assumed here. In a steady field the distribution changes shape, and the mobility need not follow the same order.

Two limits show the role of the phonon energy. At z = 0 the substitution u = x² turns the integral into a standard Bessel integral, and

Φ(y,0) = y² K₁(y)/sinh y.

For a soft phonon, y → 0, K₁(y) approaches 1/y and Φ(y,0) approaches 1. The energy drops out because ωSN approaches T: weaker coupling per quantum is offset by more quanta. For a hard phonon, y ≫ 1, the large-y forms of K₁ and sinh give

Φ(y,0) ≈ √(2π) y^(3/2) exp(−ωS/T).

The exponential is the scarcity of phonons to absorb and, equally, of electrons able to emit.

**Five insulators that contradict the ranking**

Take round model parameters: εs = 12, m = 0.2, a temperature of 300 K (kT = 25.85 meV) and z = 1 nm. Then s = 0.737 and √(8πmT) corresponds to 2857 ps⁻¹. The five model insulators are specified by (ε0, ε∞, ωT):

I1: (20, 5, 12 meV)
I2: (20, 5, 60 meV)
I3: (20, 18, 12 meV)
I4: (10, 5, 12 meV)
I5: (35, 20, 12 meV)

For I1 the steps are

ωS = 12 √(32/17) meV = 16.5 meV,
Λ = 1/17 − 1/32 = 0.0276,
y = 16.46/(2 × 25.85) = 0.318.

Adaptive numerical quadrature gives Φ = 0.272, so

ν = 0.02757 × 2857 ps⁻¹ × 0.2719 = 21.4 ps⁻¹.

The same calculation for all five gives

I1: Λ = 0.0276, ωS = 16.5 meV, Φ = 0.272, ν = 21.4 ps⁻¹
I2: Λ = 0.0276, ωS = 82.3 meV, Φ = 0.052, ν = 4.1 ps⁻¹
I3: Λ = 0.0021, ωS = 12.4 meV, Φ = 0.291, ν = 1.7 ps⁻¹
I4: Λ = 0.0134, ωS = 13.7 meV, Φ = 0.285, ν = 10.9 ps⁻¹
I5: Λ = 0.0100, ωS = 14.5 meV, Φ = 0.281, ν = 8.0 ps⁻¹

The first three have the same static permittivity, yet their rates span a factor of 12. I4 has the smallest static permittivity of the five and the second-largest rate. I5 has the largest static permittivity and comes third.

These parameters are chosen to separate the variables, not to imitate materials. Values of ε∞ near 18 or 20, as in I3 and I5, are typical of narrow-gap semiconductors; common gate oxides have roughly 2 to 5. I2 places a large lattice permittivity on one stiff vibration, whereas the high-permittivity oxides in use owe their ε0 mostly to softer ones. I1 and I4, the two that most resemble such oxides, are ranked correctly by ε0. Across common gate oxides, from SiO2 to HfO2 and ZrO2, the rate does rise broadly with ε0, for the reason given under "Why the argument can appear to work". The examples show that the ranking does not follow from ε0 alone, not that it usually fails in practice.

These are lowest-order rates. The golden rule requires the collisional broadening of the electron energies to be small compared with kT and ωS. That broadening is set by the total scattering rate Γ of the states involved, not by ν, which gives little weight to small-angle events and averages over electrons that rarely scatter. For I1, ħν is already 14 meV and the thermal average of ħΓ is about 36 meV, against kT = 25.9 meV and ωS = 16.5 meV. For I4 and I5 the average is about 21 and 15 meV, at or above their ωS. For I2, ħν is only 2.7 meV, but every event starts or ends in a state above the emission threshold, where ħΓ is about 23 meV, close to kT. Only I3, with ħΓ near 3.5 meV, meets the condition well. The other four values show what the lowest-order formula gives and are not reliable rates.

The pair I1 and I2 isolates the phonon energy, since Λ is the same. At equal q and z, |M_q|² is 5.0 times larger in I2, but its rate is 5.25 times smaller. The occupations are N = 1.123 and 0.0432, so ωSN falls from 18.5 to 3.6 meV, a factor of 5.2. The remaining factor in ν that depends on ωS, the integral over q, happens to be nearly equal for the two at this distance. That near equality is not general.

The pair I1 and I5 shows that the difference ε0 − ε∞ does not fix the rate either. Both have ε0 − ε∞ = 15, but Λ is smaller in I5 by the factor 47/17 = 2.76, and the rate is smaller by 2.67. Among the four insulators with soft phonons, Φ varies only from 0.27 to 0.29, so there the order of the rates is the order of Λ.

If the electrons keep the drifted Maxwellian form, the mobility limited by this mechanism alone is e/(mν) in ordinary units. It is about 410 cm²/(V s) for I1 and 2160 cm²/(V s) for I2. Both are lower bounds on the low-field mobility that the Boltzmann equation gives for this unscreened model, because in a weak steady field the distribution departs from this form and the mobility rises. The linearized Boltzmann equation gives about 570 cm²/(V s) for I1 and about 10,000 cm²/(V s) for I2. The bound is poor for I2, where electrons with energies above ωS emit phonons quickly and carry about 5% of the drift instead of 17%. The correction is large enough to reorder the list: I2 has a larger ν than I3, yet its Boltzmann mobility exceeds that of I3, about 7,600 cm²/(V s). Neither value describes a device.

**Why the argument can appear to work**

There is a family of insulators for which the proposed ranking is correct. Let ions of effective charge e*, reduced mass M_ion and pair density n respond to the macroscopic field E:

M_ion d²u/dt² = −M_ion ωT² u + e*E.

With polarization ne*u, the lattice part of the permittivity is Ω²/(ωT² − ω²), where Ω² = 4πn e*²/M_ion. Its static value gives

ε0 − ε∞ = Ω²/ωT².

Substitution into the earlier results yields

ωS² = ωT² + Ω²/(ε∞ + εs),

Λ = (ωS² − ωT²)/[(ε∞ + εs)ωS²] = Ω²/[(ε∞ + εs)² ωS²].

If Ω and ε∞ are fixed while ωT is lowered, ε0 rises, ωS falls and Λ rises. Both changes increase ν. In such a family ε0 does rank the scattering, but as a sign of softening and not as its measure. I1 and I2 lie outside any one family: their equal ε0 − ε∞ requires Ω to be five times larger in I2.

Even within a family the rate does not follow ε0 in proportion. For Ω = 60 meV and ε∞ = 5, with the other parameters unchanged,

ωT = 60 meV: ε0 = 6, ν = 0.9 ps⁻¹
ωT = 30 meV: ε0 = 9, ν = 6.2 ps⁻¹
ωT = 10 meV: ε0 = 41, ν = 30.4 ps⁻¹
ωT = 2 meV: ε0 = 905, ν = 46.2 ps⁻¹

The last step raises ε0 by a factor of 22 and the rate by a factor of 1.5. As ωT → 0, ε0 diverges while ν approaches 47.2 ps⁻¹. The interface phonon does not become soft with the transverse one: its own electric field supplies the restoring term Ω²/(ε∞ + εs), which keeps ωS above 14.5 meV here. In the last two rows ħν is 20 and 30 meV, more than ωS, so the golden rule is no longer justified there. Close to a lattice instability the harmonic model also becomes doubtful. The limit therefore describes the formula and not a ferroelectric.

**Where static permittivity is the right quantity**

In remote Coulomb scattering the static permittivity of the insulator does enter directly, but with the opposite effect. A fixed charge inside the insulator, at depth d, does not oscillate, so the full static response applies. Exchanging the two media in the matching above gives the transmission factor 2ε0/(ε0 + εs). For a unit charge, the potential at the sheet has magnitude

(2π/ε0 q) · 2ε0/(ε0 + εs) · exp(−q(d + z)) = 4π exp(−q(d + z))/[q(ε0 + εs)].

For given charges at given positions, and without carrier screening, a larger ε0 weakens this scattering. The two remote mechanisms therefore need separate treatment.

**What a revised argument should contain**

The comparison should report ε∞, the phonon energies and the distance to the electrons together with ε0. An insulator with several polar vibrations has several interface modes, each with its own strength. A thin film or an interlayer changes the boundary conditions and hence both ωS and Λ. In a polar III-V channel εs depends on frequency, and the phonons of the two materials mix when their energies are close. At high carrier density, screening, coupling to plasmons and degeneracy alter the rate. Even without these complications, in the simple half-space model, equal ε0 can give different rates.
